# Intervalley Diffusion from Switching Between Two Drift Velocities: test program

```python
"""
Result under test: memoryless switching (exponentially distributed dwell times)
between two valleys with drift velocities v1, v2
adds D_iv = p1*p2*(v1-v2)**2*tau to the longitudinal diffusion coefficient.
p1, p2: steady population fractions; T1, T2: mean dwell times;
tau = 1/(1/T1+1/T2): population relaxation time.
D is half the long-time growth rate of the position variance.
Index 0 = hot (fast) valleys, index 1 = cold (slow) valleys.
Internal units: nm, ps; 1 nm^2/ps = 0.01 cm^2/s; 1 nm/ps = 1e5 cm/s.
The example has order-of-magnitude values for pure silicon at 77 K, field on a
cube axis; D_iv in real silicon may be a few times larger.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import expm

TO_CM2S = 0.01

# ---------- inputs (rough, rounded) ----------
temperature = 77.0                      # K
field = 1.0e5                           # V/m, equal to 1 kV/cm
velocity = np.array([80.0, 40.0])       # nm/ps
dwell = np.array([15.0, 30.0])          # ps
mass_ratio = np.array([0.19, 0.92])     # mass along the field / electron mass
sample_length = 1.0e4                   # nm
density = 1.0e19                        # m^-3, equal to 1e13 cm^-3
heating_delay = 3.0                     # ps
return_fraction, return_time = 0.3, 1.0  # share and mean time (ps)
gap_eV, nonparabolicity, permittivity = 1.17, 0.5, 11.7
tunnel_mass_ratio = 0.1

# ---------- derived formula ----------
rate = 1.0 / dwell
tau = 1.0 / rate.sum()
pop = dwell / dwell.sum()
mean_velocity = pop @ velocity
dv = velocity[0] - velocity[1]
D_iv = pop[0] * pop[1] * dv**2 * tau


def two_state_generator(exit_rates):
    a, b = exit_rates
    return np.array([[-a, a], [b, -b]])


def wave_diffusion(generator, velocities, diffusivities=None, q=1e-5):
    """D from the decay of a long density wave; generator rows = from-state."""
    v = np.asarray(velocities, dtype=float)
    d = np.zeros_like(v) if diffusivities is None else np.asarray(diffusivities)
    matrix = generator.T - 1j * q * np.diag(v) - q**2 * np.diag(d)
    return -np.linalg.eigvals(matrix).real.max() / q**2


generator = two_state_generator(rate)

# ---------- population relaxation: start with everything in hot valleys ----
late = np.array([1.0, 0.0]) @ expm(generator * tau)
excess_left = (late[0] - pop[0]) / (1.0 - pop[0])
assert abs(excess_left - np.exp(-1.0)) < 1e-10
settled = np.array([1.0, 0.0]) @ expm(generator * 40 * tau)
assert np.allclose(settled, pop, atol=1e-10)

# ---------- random trajectories: variance at a finite time ----------
rng = np.random.default_rng(12345)
n_paths, t_end = 200000, 200.0
state = (rng.random(n_paths) > pop[0]).astype(int)
time_left = np.full(n_paths, t_end)
position = np.zeros(n_paths)
while time_left.max() > 0:
    stay = np.minimum(rng.exponential(dwell[state]), time_left)
    position += velocity[state] * stay
    time_left -= stay
    state = 1 - state
variance_mc = position.var()
variance_formula = 2 * D_iv * (t_end - tau * (1 - np.exp(-t_end / tau)))
# sampling error of the variance is about 0.3 percent
assert abs(variance_mc / variance_formula - 1) < 0.02

# ---------- correlation function and its spectrum ----------
times = np.linspace(0, 40 * tau, 8001)
step = expm(generator * (times[1] - times[0]))
deviation = velocity - mean_velocity
future = deviation.copy()
correlation = np.empty_like(times)
for j in range(times.size):
    correlation[j] = (pop * deviation) @ future
    future = step @ future
for omega in (0.0, 0.5 / tau, 1.0 / tau, 3.0 / tau):
    spectrum = simpson(correlation * np.cos(omega * times), x=times)
    assert abs(spectrum / (D_iv / (1 + (omega * tau)**2)) - 1) < 1e-5

# ---------- additivity with diffusion inside the valleys ----------
trial_diffusion = np.array([9000.0, 2500.0])
D_wave = wave_diffusion(generator, velocity, trial_diffusion)
assert abs(D_wave / (pop @ trial_diffusion + D_iv) - 1) < 1e-4

# ---------- six silicon valleys lumped into two groups ----------
# valleys 0,1 cold; 2,3 and 4,5 hot; transfers inside groups are arbitrary
six = np.zeros((6, 6))
six[:2, 2:] = rate[1] / 4
six[2:, :2] = rate[0] / 2
six[0, 1] = six[1, 0] = 0.21
six[2, 3] = six[3, 2] = six[4, 5] = six[5, 4] = 0.13
six[2:4, 4:6] = six[4:6, 2:4] = 0.07
six -= np.diag(six.sum(axis=1))
D_six = wave_diffusion(six, [velocity[1]] * 2 + [velocity[0]] * 4)
assert abs(D_six / D_iv - 1) < 1e-4

# ---------- velocity restarts from zero mean at each transfer ----------
mass = mass_ratio * const.m_e
theta = mass * velocity * 1e3 / (const.e * field) * 1e12      # ps
thermal = const.k * temperature / mass * 1e-6                 # (nm/ps)^2
collision = 1 / theta - rate
assert np.all(collision > 0)
intravalley = theta * (thermal + velocity**2)
D_intra = pop @ intravalley
D_restart = pop[0] * pop[1] * dv * (theta[0] * velocity[0]
                                    - theta[1] * velocity[1])

# Moments: probability, x, v, x*v, v^2 in each valley, and total x^2.
# Lengths are scaled by 100 nm to keep the matrix well conditioned.
scale = 100.0
accel = velocity / theta / scale
reset_var = thermal / scale**2
M = np.zeros((11, 11))
for i in (0, 1):
    j = 1 - i
    P, X, U, C, S = i, 2 + i, 4 + i, 6 + i, 8 + i
    loss = collision[i] + rate[i]
    M[P, P], M[P, j] = -rate[i], rate[j]
    M[X, U], M[X, X], M[X, 2 + j] = 1, -rate[i], rate[j]
    M[U, P], M[U, U] = accel[i], -loss
    M[C, S], M[C, X], M[C, C] = 1, accel[i], -loss
    M[S, U], M[S, S] = 2 * accel[i], -loss
    M[S, P] = collision[i] * reset_var[i]
    M[S, j] = rate[j] * reset_var[i]
    M[10, C] = 2
start = np.zeros(11)
start[0] = 1.0
moments = expm(M * 300.0) @ start
mean_x, mean_v = moments[2:4].sum(), moments[4:6].sum()
D_moments = (moments[6:8].sum() - mean_x * mean_v) * scale**2
assert abs(mean_v * scale / mean_velocity - 1) < 1e-8
assert abs(D_moments / (D_iv + D_intra + D_restart) - 1) < 1e-6

# ---------- transfers with memory ----------


def memory_factor(cv_squared):
    return 0.5 * sum(cv_squared)


# an electron must first heat up, then may leave
ready = dwell - heating_delay
cv2_delay = (heating_delay**2 + ready**2) / dwell**2
factor_delay = memory_factor(cv2_delay)
delay_chain = np.zeros((4, 4))   # hot fresh, hot ready, cold fresh, cold ready
delay_chain[0, 1] = delay_chain[2, 3] = 1 / heating_delay
delay_chain[1, 2], delay_chain[3, 0] = 1 / ready[0], 1 / ready[1]
delay_chain -= np.diag(delay_chain.sum(axis=1))
D_delay = wave_diffusion(delay_chain, np.repeat(velocity, 2))
assert abs(D_delay / (factor_delay * D_iv) - 1) < 1e-4

# some arrivals in the hot valleys return at once; mean dwell is unchanged
long_time = (dwell[0] - return_fraction * return_time) / (1 - return_fraction)
second_moment = 2 * (return_fraction * return_time**2
                     + (1 - return_fraction) * long_time**2)
cv2_return = second_moment / dwell[0]**2 - 1
factor_return = memory_factor([cv2_return, 1.0])
return_chain = np.array([
    [-1 / return_time, 0, 1 / return_time],
    [0, -1 / long_time, 1 / long_time],
    [return_fraction * rate[1], (1 - return_fraction) * rate[1], -rate[1]]])
D_return = wave_diffusion(return_chain, [velocity[0], velocity[0], velocity[1]])
assert abs(D_return / (factor_return * D_iv) - 1) < 1e-4

# ---------- sizes of the other neglected effects ----------
transit = sample_length / mean_velocity
transit_factor = 1 - tau / transit * (1 - np.exp(-transit / tau))
kT = const.k * temperature
mean_energy = (1.5 * kT + mass * (velocity * 1e3)**2) / const.e      # eV
band_correction = 2 * nonparabolicity * mean_energy
chord_mobility = mean_velocity * 1e3 / field                         # m^2/Vs
dielectric_time = (permittivity * const.epsilon_0
                   / (const.e * density * chord_mobility) * 1e12)    # ps
dos_mass = const.m_e * (mass_ratio[1] * mass_ratio[0]**2)**(1 / 3)
band_density = 12 * (dos_mass * kT / (2 * np.pi * const.hbar**2))**1.5
gap = gap_eV * const.e
flight_to_gap = np.sqrt(2 * mass * gap) / (const.e * field) * 1e12   # ps
lucky = np.exp(-flight_to_gap / theta)
tunnel_exponent = (np.pi * np.sqrt(tunnel_mass_ratio * const.m_e) * gap**1.5
                   / (2 * np.sqrt(2) * const.hbar * const.e * field))

# ---------- output ----------
print(f"lattice temperature: {temperature:.0f} K")
print(f"field: {field / 1e5:.1f} kV/cm")
print(f"hot, cold velocity: {velocity[0]/10:.1f}, {velocity[1]/10:.1f} 1e6 cm/s")
print(f"hot, cold dwell time: {dwell[0]:.1f}, {dwell[1]:.1f} ps")
print(f"hot, cold mass along field: {mass_ratio[0]}, {mass_ratio[1]} m_e")
print(f"hot, cold population: {pop[0]:.4f}, {pop[1]:.4f}")
print(f"population relaxation time: {tau:.2f} ps")
print(f"excess population left after that time: {excess_left:.4f}")
print(f"mean drift velocity: {mean_velocity / 10:.3f} 1e6 cm/s")
print(f"intervalley diffusion D_iv: {D_iv * TO_CM2S:.2f} cm^2/s")
print(f"D_iv in SI: {D_iv * 1e-6:.3e} m^2/s")
print(f"length |v1-v2|*tau: {abs(dv) * tau:.0f} nm")
print(f"corner frequency 1/(2 pi tau): {1e3 / (2 * np.pi * tau):.1f} GHz")
print(f"trajectories: {n_paths}, duration {t_end:.0f} ps")
print(f"position variance, trajectories: {variance_mc / 1e6:.4f} um^2")
print(f"position variance, formula: {variance_formula / 1e6:.4f} um^2")
print(f"six-valley D_iv: {D_six * TO_CM2S:.2f} cm^2/s")
print(f"sample length: {sample_length / 1e3:.0f} um")
print(f"transit time: {transit:.1f} ps")
print(f"variance/(2t) at transit, over D_iv: {transit_factor:.3f}")
print(f"hot, cold restart time theta: {theta[0]:.3f}, {theta[1]:.3f} ps")
print(f"restart correction: {D_restart * TO_CM2S:.2f} cm^2/s")
print(f"restart correction over D_iv: {100 * D_restart / D_iv:.1f} %")
print(f"hot, cold intravalley D: {intravalley[0]*TO_CM2S:.1f}, "
      f"{intravalley[1]*TO_CM2S:.1f} cm^2/s")
print(f"population-weighted intravalley D: {D_intra * TO_CM2S:.1f} cm^2/s")
print(f"total D of restart model: {D_moments * TO_CM2S:.1f} cm^2/s")
print(f"assumed heating delay: {heating_delay:.1f} ps")
print(f"hot, cold c^2 with delay: {cv2_delay[0]:.3f}, {cv2_delay[1]:.3f}")
print(f"D_iv factor with delay: {factor_delay:.3f}")
print(f"D_iv with delay: {D_delay * TO_CM2S:.2f} cm^2/s")
print(f"quick returns: share {return_fraction}, mean time {return_time:.1f} ps")
print(f"mean dwell of the other arrivals: {long_time:.1f} ps")
print(f"hot c^2 with quick returns: {cv2_return:.3f}")
print(f"D_iv factor with quick returns: {factor_return:.3f}")
print(f"D_iv with quick returns: {D_return * TO_CM2S:.2f} cm^2/s")
print(f"hot, cold mean energy estimate: {mean_energy[0]*1e3:.1f}, "
      f"{mean_energy[1]*1e3:.1f} meV")
print(f"nonparabolicity parameter: {nonparabolicity} 1/eV")
print(f"hot, cold nonparabolic term 2*alpha*E: {100*band_correction[0]:.1f}, "
      f"{100*band_correction[1]:.1f} %")
print(f"electron density: {density * 1e-6:.1e} cm^-3")
print(f"dielectric relaxation time (chord mobility): {dielectric_time:.0f} ps")
print(f"density over band density of states: {density / band_density:.1e}")
print(f"band gap: {gap_eV} eV")
print(f"hot, cold chance of free flight from rest to gap energy: "
      f"{lucky[0]:.1e}, {lucky[1]:.1e}")
print(f"tunnelling mass: {tunnel_mass_ratio} m_e")
print(f"band-to-band tunnelling exponent: {tunnel_exponent:.0f}")
print("all assertions hold")
```

Output:

```
lattice temperature: 77 K
field: 1.0 kV/cm
hot, cold velocity: 8.0, 4.0 1e6 cm/s
hot, cold dwell time: 15.0, 30.0 ps
hot, cold mass along field: 0.19, 0.92 m_e
hot, cold population: 0.3333, 0.6667
population relaxation time: 10.00 ps
excess population left after that time: 0.3679
mean drift velocity: 5.333 1e6 cm/s
intervalley diffusion D_iv: 35.56 cm^2/s
D_iv in SI: 3.556e-03 m^2/s
length |v1-v2|*tau: 400 nm
corner frequency 1/(2 pi tau): 15.9 GHz
trajectories: 200000, duration 200 ps
position variance, trajectories: 1.3531 um^2
position variance, formula: 1.3511 um^2
six-valley D_iv: 35.56 cm^2/s
sample length: 10 um
transit time: 187.5 ps
variance/(2t) at transit, over D_iv: 0.947
hot, cold restart time theta: 0.864, 2.092 ps
restart correction: -1.29 cm^2/s
restart correction over D_iv: -3.6 %
hot, cold intravalley D: 108.4, 60.0 cm^2/s
population-weighted intravalley D: 76.1 cm^2/s
total D of restart model: 110.4 cm^2/s
assumed heating delay: 3.0 ps
hot, cold c^2 with delay: 0.680, 0.820
D_iv factor with delay: 0.750
D_iv with delay: 26.67 cm^2/s
quick returns: share 0.3, mean time 1.0 ps
mean dwell of the other arrivals: 21.0 ps
hot c^2 with quick returns: 1.747
D_iv factor with quick returns: 1.373
D_iv with quick returns: 48.83 cm^2/s
hot, cold mean energy estimate: 16.9, 18.3 meV
nonparabolicity parameter: 0.5 1/eV
hot, cold nonparabolic term 2*alpha*E: 1.7, 1.8 %
electron density: 1.0e+13 cm^-3
dielectric relaxation time (chord mobility): 121 ps
density over band density of states: 2.8e-06
band gap: 1.17 eV
hot, cold chance of free flight from rest to gap energy: 1.0e-08, 5.5e-08
tunnelling mass: 0.1 m_e
band-to-band tunnelling exponent: 16103
all assertions hold
```
